# Heat loss and the half-rise formula in the laser-flash method

## Question

An opaque slab of thickness $L$, thermal conductivity $k$ and heat capacity per volume $c$ is in equilibrium with its surroundings. At $t=0$ its front face $x=0$ absorbs a heat $Q$ per area, uniformly and in a negligibly short time. Each face then loses heat at the rate $hT$ per area, where $T(x,t)$ is the temperature excess over the surroundings. Heat flow is one-dimensional and linear, and the properties are constant. The diffusivity is $a=k/c$ and the Biot number is $B=hL/k$. A detector records the rear-face excess $T(L,t)$.

**(a)** Find the rear-face signal as a series.

**(b)** Take the limit without loss, and obtain the formula that turns a half-rise time into a diffusivity.

**(c)** For $B=0.1$, find the peak and the time at which the signal first reaches half of it. What does the formula of (b) give if this time is inserted?

**(d)** Decide whether the sign of the error is the same for every $B>0$, and how the error changes with $B$.

**(e)** What would happen if half of the loss-free final level were used instead of half of the observed peak? Explain the difference, and find how the error in (c) vanishes as $B\to0$.

**(f)** Apply the result to a hot ceramic disc and assess the neglected effects.

## Answer to (a)

Without loss the slab would finally be uniformly warmer by $Q/(cL)$. We therefore set
$$\xi=\frac xL,\qquad F=\frac{at}{L^2},\qquad u=\frac{cL\,T}{Q}.$$
The heat equation becomes $u_F=u_{\xi\xi}$. The heat flux in the $+x$ direction is $-kT_x$. Loss at the front runs in the $-x$ direction, so $-kT_x=-hT$ there; at the rear $-kT_x=hT$. Hence
$$u_\xi(0)=Bu(0),\qquad u_\xi(1)=-Bu(1).$$
Initially unit heat sits at $\xi=0$, just inside the slab.

Put $u=X(\xi)e^{-\lambda F}$, so that $X''=-\lambda X$. Multiplying by $X$ and integrating by parts gives
$$\lambda\int_0^1X^2d\xi=\int_0^1X'^2d\xi+B[X(0)^2+X(1)^2]>0 .$$
So $\lambda=m^2$ with $m>0$. The solution with $X(0)=1$ and $X'(0)=B$ is
$$X=\cos m\xi+\frac Bm\sin m\xi=\frac{\cos(m\xi-\varphi)}{\cos\varphi},\qquad \tan\varphi=\frac Bm .$$
The rear condition reads $m\sin(m-\varphi)=B\cos(m-\varphi)$, or $\tan(m-\varphi)=\tan\varphi$. Thus $m-\varphi=\varphi+n\pi$:
$$m_n=n\pi+2\arctan\frac{B}{m_n},\qquad n=0,1,2,\dots$$
The left side rises with $m_n$ and the right side falls, so each $n\ge0$ has one root, with $n\pi<m_n<(n+1)\pi$. Negative $n$ would make $m$ negative.

At the rear, $X_n(1)=\cos(\varphi+n\pi)/\cos\varphi=(-1)^n$. For the norm we use $\sin2(m_n-\varphi)=\sin2\varphi$:
$$N_n=\int_0^1X_n^2d\xi=\frac1{\cos^2\varphi}\left[\frac12+\frac{\sin2\varphi}{2m_n}\right].$$
Here $1/\cos^2\varphi=1+B^2/m_n^2$ and $\sin2\varphi/\cos^2\varphi=2B/m_n$, so
$$N_n=\frac{m_n^2+B^2+2B}{2m_n^2}.$$
The modes are orthogonal, because they obey the same self-adjoint boundary conditions. The coefficient of mode $n$ is therefore $X_n(0)/N_n=1/N_n$. The rear signal $V(F)=u(1,F)$ is
$$V=\sum_{n=0}^\infty(-1)^nA_ne^{-m_n^2F},\qquad A_n=\frac{2m_n^2}{m_n^2+B^2+2B}.$$

## Answer to (b)

As $B\to0$, $m_n\to n\pi$ and $A_n\to2$ for $n\ge1$. The lowest mode needs care. Its equation is $m_0\tan(m_0/2)=B$, so $m_0^2\approx2B$ and $A_0\to4B/(2B+2B)=1$. Hence
$$V_0=1+2\sum_{n=1}^\infty(-1)^ne^{-n^2\pi^2F}.$$
This rises steadily to 1, as shown in (d). Solving $V_0=\tfrac12$ numerically gives $F_{\rm free}=0.13879$. Since $F=at/L^2$, the loss-free formula is
$$a_{\rm app}=\frac{0.13879\,L^2}{t_{1/2}} .$$
If the true half-rise occurs at $F_{1/2}=at_{1/2}/L^2$, then
$$\frac{a_{\rm app}}a=\frac{F_{\rm free}}{F_{1/2}} .$$

## Answer to (c)

For $B=0.1$ the first modes are

| $n$ | $m_n^2$ | $A_n$ |
|---|---|---|
| 0 | 0.19671 | 0.96732 |
| 1 | 10.26558 | 1.95991 |
| 2 | 39.87738 | 1.98952 |

Near the peak two modes suffice. Setting $V'=0$ gives $A_0m_0^2e^{-m_0^2F}=A_1m_1^2e^{-m_1^2F}$, and so
$$F_p=\frac{\ln[A_1m_1^2/(A_0m_0^2)]}{m_1^2-m_0^2}=\frac{\ln(20.12/0.1903)}{10.069}=0.4629 .$$
The omitted mode $n=2$ carries a factor $e^{-39.9\times0.463}\approx10^{-8}$. The peak is $V(F_p)=0.8662$, and half of it is $0.4331$.

On the rising side this value is reached at $F_{1/2}=0.12895$, where the first three terms are
$$0.94310-0.52160+0.01163=0.43313 .$$
The next term is about $-2\times10^{-5}$ and completes the agreement. A direct heat balance over 200 linked cells, combined with one over 100 cells to remove the leading mesh error, also gives $0.12895$. Therefore
$$\frac{a_{\rm app}}a=\frac{0.13879}{0.12895}=1.076 .$$
The formula overestimates the diffusivity by 7.6% of its true value. To undo the error at this Biot number, multiply the apparent value by $0.929$.

## Answer to (d)

**The signal as a chain of delays.** Let $\hat u(\xi,s)=\int_0^\infty e^{-sF}u\,dF$ and $q^2=s$. The pulse supplies unit heat to the front face, which is either conducted inward or lost: $-\hat u'(0)+B\hat u(0)=1$. Inside, $\hat u''=q^2\hat u$. The solution that obeys the rear condition is
$$\hat u=\hat V\left[\cosh q(1-\xi)+\frac Bq\sinh q(1-\xi)\right].$$
Inserting it in the front condition yields
$$\hat V=\frac1{D(s)},\qquad D(s)=(s+B^2)\frac{\sinh q}{q}+2B\cosh q .$$
$D$ contains only even powers of $q$, so it is an entire function of $s$. Its growth is like $e^{\sqrt{|s|}}$, of order one half. Each zero gives a nonzero solution of the source-free problem, so the zeros are $s=-m_n^2$; they are simple because the series in (a) has simple poles there. An entire function of order below one is its value at zero times the product over its zeros:
$$\hat V=\frac1{B^2+2B}\prod_{n=0}^\infty\frac1{1+s/m_n^2}.$$
Each factor is the transform of the decaying exponential $m_n^2e^{-m_n^2F}$. Apart from a constant, $V$ is thus a convolution of exponentials with rates $m_n^2$. For $B=0$,
$$\hat V_0=\frac1{q\sinh q}=\frac1s\prod_{n=1}^\infty\frac1{1+s/(n^2\pi^2)} .$$
The factor $1/s$ is a step, an exponential of rate zero. So $V_0$ is the running integral of a positive density of unit area, and it rises from 0 to 1.

**Lemma 1: a single peak.** Let $f>0$ be log-concave, meaning that $(\ln f)'$ never increases. Convolve it with an exponential of rate $b\ge0$:
$$g(t)=\int_0^tf(t-s)e^{-bs}ds,\qquad g'=f-bg,\qquad(\ln g)'=\frac fg-b .$$
(In the lemmas $s$ is a time.) In
$$\frac gf=\int_0^t\frac{f(t-s)}{f(t)}e^{-bs}ds$$
the logarithm of the fraction has the $t$-derivative $(\ln f)'(t-s)-(\ln f)'(t)\ge0$, and the range of integration grows. So $g/f$ rises, $(\ln g)'$ falls strictly, and $g$ is strictly log-concave.

A single exponential is log-concave, hence so are all finite convolutions. The property survives the limit of infinitely many factors: the transforms of the finite products fall off fast enough along the imaginary axis for the signals themselves to converge. Applying the last convolution after the limit restores strictness. For $B>0$, $V$ vanishes at both ends of the time axis, so it has one peak and one half-rise time.

**Lemma 2: a falling ratio.** Replace rate $b$ by a larger rate $p$, with $f$ unchanged. The ratio of the new to the old convolution is
$$\rho(t)=\frac{\int_0^tf(t-s)e^{-ps}ds}{\int_0^tf(t-s)e^{-bs}ds},$$
which is the mean of $e^{-(p-b)s}$ under the weight $f(t-s)e^{-bs}$. For $t'>t$ the weights at the two times have the ratio $f(t'-s)/f(t-s)$. Its logarithm has the $s$-derivative $(\ln f)'(t-s)-(\ln f)'(t'-s)\ge0$. The weight therefore moves towards larger $s$, and it also gains the new interval from $t$ to $t'$. The mean of a decreasing function must then fall, so $\rho$ falls strictly.

**Comparison of two Biot numbers.** Let $B_2>B_1\ge0$, with signals $V_2$ and $V_1$. The equation for $m_n$ shows that every rate rises with $B$. Exchange the rates one at a time, leaving $n=0$ until last. Each exchange multiplies the signal by a falling ratio. In the limit of infinitely many exchanges the ratio cannot rise, and the final exchange makes it fall strictly. So $\rho=V_2/V_1$ falls strictly with time.

Let $P_1$ be the peak of $V_1$, or its final level 1 if $B_1=0$, and let $V_1(F_1)=P_1/2$ on the rising side. Let $V_2$ peak at $F_{p2}$. If $F_{p2}\le F_1$, then $V_2$ reached half its peak before $F_1$. If $F_{p2}>F_1$, then
$$V_2(F_{p2})=\rho(F_{p2})V_1(F_{p2})<\rho(F_1)P_1=2V_2(F_1).$$
At $F_1$, still before its peak, $V_2$ already exceeds half its peak. In both cases the half-rise comes earlier for the larger Biot number.

With $B_1=0$ this shows $a_{\rm app}>a$ for every $B>0$; with $B_1>0$ it shows that the overestimate grows with $B$. The computed ratios $a_{\rm app}/a$ are 1.0015, 1.0113, 1.0763, 1.398 and 2.183 for $B=0.001$, 0.01, 0.1, 1 and 10.

## Answer to (e)

Let $r=V/V_0$. By (d) it falls with time. Its starting value follows from large $s$, where the transforms are dominated by the earliest signal:
$$\frac{\hat V}{\hat V_0}=\frac{q^2\sinh q}{(q^2+B^2)\sinh q+2Bq\cosh q}\to1 .$$
Thus $r$ starts at 1 and is smaller at every later time. Heat loss delays the arrival at any fixed level, if that level is reached at all. For $B=0.1$ the level $V=\tfrac12$ is reached at $F=0.14406$, later than $0.13879$. The formula would then give $a_{\rm app}/a=0.963$, an underestimate of 3.7%.

The choice of reference level reverses the sign. At $F=0.13879$ loss has lowered the signal by 4.5%, from $0.5$ to $0.4776$. The reference, half of the observed peak, has dropped by 13.4%, from $0.5$ to $0.4331$. The signal is already above its reference, so the half-rise is recorded too early. The overestimate is an effect of normalization, not of faster diffusion.

For small $B$, use $m_0^2\approx2B$ and $A_1m_1^2/(A_0m_0^2)\approx\pi^2/B$ in the peak time:
$$F_p\approx\frac1{\pi^2}\ln\frac{\pi^2}B .$$
During this time the lowest mode decays by the fraction $2BF_p$. The change of $A_0$ and the residue of mode 1 contribute terms of order $B$ without a logarithm, so
$$V(F_p)=1-\frac{2B}{\pi^2}\ln\frac1B+O(B).$$
At the fixed time $F_{\rm free}$ the signal has changed only by $O(B)$. Dividing the excess over the half-peak level by the slope of the rise gives
$$F_{\rm free}-F_{1/2}=\frac{B\ln(1/B)}{\pi^2V_0'(F_{\rm free})}+O(B).$$
The error vanishes with $B$, but more slowly than in proportion to it: weaker loss leaves more time before the peak. The computed ratios agree. The relative error is about $1.5B$ at $B=0.001$, $1.1B$ at $0.01$ and $0.76B$ at $0.1$. The logarithm is only moderately large at these values, so the leading term alone is not an accurate correction formula.

## Answer to (f)

Take a graphite-coated disc with rough values in the regime of dense aluminium nitride ceramic in a hot furnace: $L=3.0$ mm, $k=30$ W/(m K), $c=4.0$ MJ/(m³ K) and emissivity $\varepsilon=0.9$. For $B=0.1$,
$$h=\frac{Bk}L=\frac{0.1\times30}{0.003}=1000\ \mathrm{W/(m^2\,K)} .$$
For a small excess over a furnace temperature $T_f$, the net radiated power $\varepsilon\sigma[(T_f+T)^4-T_f^4]\approx4\varepsilon\sigma T_f^3\,T$ gives $h=4\varepsilon\sigma T_f^3$, where $\sigma$ is the Stefan–Boltzmann constant. This value of $h$ requires $T_f\approx1700$ K.

The diffusivity is $a=k/c=7.50$ mm²/s, or $0.0750$ cm²/s, and the time unit is $L^2/a=9/7.5=1.20$ s. The observed times are
$$t_{1/2}=0.12895\times1.20\ \mathrm s=155\ \mathrm{ms},\qquad t_p=0.4629\times1.20\ \mathrm s=555\ \mathrm{ms}.$$
The loss-free formula returns $a_{\rm app}=1.0763\times7.50=8.07$ mm²/s, or $0.0807$ cm²/s.

The conductivity used here is far below that of good AlN ceramic at room temperature, which exceeds 100 W/(m K). Temperature matters through $h$ as well: at 300 K the radiative $h$ is about 180 times smaller than at 1700 K. Even with $k$ held at 30 W/(m K), radiation alone would then give $B$ below $0.001$ and an error below 0.15%. When radiation is the main loss, the correction thus matters mostly for hot, thick or poorly conducting samples.

Real discs break several assumptions. Each effect below is added alone to the model, with the other inputs held fixed; the reference is $a_{\rm app}/a=1.076$.

- **Rim loss.** A disc of radius 12.5 mm also radiates from its edge, with rim Biot number $0.417$. Under uniform illumination the temperature is the slab solution times a radial factor. With the detector averaging over the whole rear face, the ratio becomes 1.088. Multiplying by the slab correction $0.929$ would still leave an error of about 1%. The effect depends on what the detector sees: for a central spot of 0.8 of the radius the ratio is about 1.08, and for 0.6 of the radius it is 1.077, close to the slab value.
- **Coating.** A layer of 10 µm on each face, with 3.6 MJ/(m³ K) and no thermal resistance of its own, lowers the ratio to 1.064. Its heat capacity is only 0.3% of the slab's per face, yet the shift exceeds 1%. A poorly conducting layer lowers the ratio further, to 1.061 for a coating conductivity of 1 W/(m K) and to about 1.055 for 0.3 W/(m K).
- **Pulse length.** A uniform pulse of 0.5 ms, with time counted from its start, gives 1.075.
- **Nonlinearity.** For an absorbed 2.0 J/cm² the rear peak is 1.44 K, but the front is 93 K warmer than the furnace at the end of the pulse. The full fourth-power radiation loss and a conductivity varying inversely with the absolute temperature together lengthen the half-rise time by only 0.09%. Both figures are for the bare slab. A coating with thermal resistance makes the outer surface much hotter, about 430 K above the furnace for 1 W/(m K) in the linear model, and the estimate then has to be repeated.
- **Furnace gas.** An additional loss of 10 W/(m² K) at each face gives 1.077.
- **Internal radiation.** The ceramic is partly transparent in the infrared. For refractive index $n=2.1$ and an assumed extinction coefficient $\beta=50$ cm⁻¹, the diffusion estimate
$$k_{\rm rad}=\frac{16n^2\sigma T_f^3}{3\beta}=1.3\ \mathrm{W/(m\,K)}$$
is 4.4% of $k$. Within this estimate it mainly adds to the conductivity being measured. With $h$ held fixed, the larger conductivity also lowers $B$ by about 4%, which slightly reduces the overestimate relative to the total conductivity, to about 1.074. Relative to the diffusivity $k/c$ of conduction alone the ratio rises to 1.12, the largest shift in this list. If the extinction is scattering rather than absorption, the coated faces exchange radiation directly and the rear signal shows a small early step. The extinction coefficient is an assumed value, not a measured one, and the estimate fails within about $1/\beta=0.2$ mm of the faces.

None of these effects, taken singly at the stated size, removes the overestimate. Rim loss, when the whole rear face is viewed, and a well-conducting coating move it by about one percentage point each, in opposite directions. Internal radiation, at the assumed extinction, adds about four points relative to the diffusivity of conduction alone. A correction at the level of one percent therefore needs the geometry, the viewed area, the coating and the infrared transparency as well as $B$.

## Computed values

```
Biot number B: 0.1 (dimensionless)
loss-free half-rise F_half(0): 0.13879 (dimensionless)
mode 0: m=0.44352, m^2=0.19671, A=0.96732 (dimensionless)
mode 1: m=3.20399, m^2=10.26558, A=1.95991 (dimensionless)
mode 2: m=6.31485, m^2=39.87738, A=1.98952 (dimensionless)
mode 0 term at half-rise: 0.94310 (dimensionless)
mode 1 term at half-rise: -0.52160 (dimensionless)
mode 2 term at half-rise: 0.01163 (dimensionless)
peak time F_p: 0.46291 (dimensionless)
two-mode peak time: 0.46291 (dimensionless)
peak V: 0.86621; half of it: 0.43311 (dimensionless)
half-rise F_half(B): 0.12895 (dimensionless)
heat-balance F_half, extrapolated: 0.12895
its shift from 100 to 200 cells: -5.1e-06
V at loss-free half-rise time: 0.47761 (dimensionless)
ratio r at loss-free half-rise: 0.95522
ratio r at peak time: 0.88456
apparent/true diffusivity: 1.0763
correction factor true/apparent: 0.9291
time to reach V=1/2: F=0.14406 (dimensionless)
apparent/true with that fixed level: 0.9634
apparent/true at B=0.001: 1.0015
apparent/true at B=0.01: 1.0113
apparent/true at B=0.1: 1.0763
apparent/true at B=1: 1.3978
apparent/true at B=10: 2.1829
thickness: 3.0 mm; conductivity: 30 W/(m K)
heat capacity: 4.0 MJ/(m^3 K)
emissivity: 0.9; loss h: 1000 W/(m^2 K)
furnace temperature: 1698 K
time unit L^2/a: 1.200 s
half-rise time: 154.7 ms
peak time: 555 ms
true diffusivity: 7.500 mm^2/s = 0.07500 cm^2/s
apparent: 8.072 mm^2/s = 0.08072 cm^2/s
absorbed fluence: 2.0 J/cm^2
loss-free rise: 1.67 K; rear peak: 1.44 K
disc radius: 12.5 mm; rim Biot number: 0.417
apparent/true with rim loss: 1.0876
pulse duration: 0.5 ms
apparent/true with finite pulse: 1.0745
coating per face: 10 um, 3.6 MJ/(m^3 K)
apparent/true with coating: 1.0639
front excess at pulse end: 93 K
half-time shift, T^4 loss and k~1/T: 0.094 %
gas loss: 10 W/(m^2 K); apparent/true: 1.0769
index: 2.1; extinction: 50 1/cm
internal radiative conductivity: 1.31 W/(m K)
its share of k: 4.4 %
```
